# Low-energy theorem for Compton scattering on a spin-1/2 particle: a numerical check

```python
"""Low-energy theorem for Compton scattering on a spin-1/2 particle.

Result under test (hbar = c = m = 1, f in units alpha/m, ec = conj(eps')):
f = -Z^2 ec.eps + (i w/2) { Z(Z+2K) s.(ec x eps)
      - Z M [ (n.ec) s.(n x eps) - (n'.eps) s.(n' x ec) ]
      - M^2 s.[(n' x ec) x (n x eps)] } + O(w^2),      M = Z + K,
in the lab and Breit frames.  Z: charge / e, K: anomalous moment in e/2m,
w: photon frequency, n, n': photon directions, s: Pauli matrices.
The centre-of-mass frame has the extra term + w Z^2 (n.ec)(n'.eps).
The other side of the tests is the amplitude from explicit Dirac matrices.
"""
import numpy as np
from scipy.constants import fine_structure

rng = np.random.default_rng(7)
I2 = np.eye(2, dtype=complex)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
G0 = np.kron(np.diag([1, -1]), I2)
GV = [np.kron(np.array([[0, 1], [-1, 0]]), s) for s in PAULI]


def sdot(v):
    return np.einsum('i,ijk->jk', v, PAULI)


def slash(a):
    return a[0] * G0 - sum(a[i + 1] * GV[i] for i in range(3))


def four(t, v):
    return np.concatenate(([t], v))


def msq(a):
    return a[0] ** 2 - a[1:] @ a[1:]


def on_shell(v):
    return four(np.sqrt(1 + v @ v), v)


def spinor(p):
    return np.sqrt(p[0] + 1) * np.vstack((I2, sdot(p[1:]) / (p[0] + 1)))


def vertex(pol, q, f1, f2):
    """Dirac-Pauli vertex, q = momentum entering through the photon."""
    a, b = slash(pol), slash(q)
    return f1 * a - f2 / 4 * (a @ b - b @ a)


def propagator(mass=1.0):
    return lambda l: (slash(l) + mass * np.eye(4)) / (msq(l) - mass ** 2)


def positive_energy(l):
    shell = on_shell(l[1:])
    return (slash(shell) + np.eye(4)) / (2 * shell[0] * (l[0] - shell[0]))


def two_orderings(kin, vin, vout, prop):
    """Spin matrix of direct plus crossed graph, divided by 2m."""
    p, pp, q, qp = kin
    core = vout @ prop(p + q) @ vin + vin @ prop(p - qp) @ vout
    return spinor(pp).conj().T @ G0 @ core @ spinor(p) / 2


def kinematics(frame, w, n, n2):
    k, k2 = w * n, w * n2
    if frame == 'lab':
        w2 = w / (1 + w * (1 - n @ n2))
        return (on_shell(0 * n), on_shell(k - w2 * n2),
                four(w, k), four(w2, w2 * n2))
    if frame == 'Breit':
        p, pp = -(k - k2) / 2, (k - k2) / 2
    else:
        p, pp = -k, -k2
    return on_shell(p), on_shell(pp), four(w, k), four(w, k2)


def born_f(frame, w, n, n2, e, ec, Z, K, prop=None):
    kin = kinematics(frame, w, n, n2)
    vin = vertex(four(0, e), kin[2], Z, K)
    vout = vertex(four(0, ec), -kin[3], Z, K)
    return -two_orderings(kin, vin, vout, prop or propagator())


def positive_formula(w, n, n2, e, ec, Z, K):
    M = Z + K
    b, b2 = np.cross(n, e), np.cross(n2, ec)
    return -0.5j * w * (Z * M * ((n @ ec) * sdot(b) - (n2 @ e) * sdot(b2))
                        + M ** 2 * sdot(np.cross(b2, b)))


def negative_formula(w, e, ec, Z, K):
    return (-Z ** 2 * (ec @ e) * I2
            + 0.5j * w * Z * (Z + 2 * K) * sdot(np.cross(ec, e)))


def theorem(w, n, n2, e, ec, Z, K):
    return (positive_formula(w, n, n2, e, ec, Z, K)
            + negative_formula(w, e, ec, Z, K))


def order(func, w=1e-3):
    """Measured power of w with which func(w) vanishes."""
    return np.log2(np.linalg.norm(func(2 * w)) / np.linalg.norm(func(w)))


def random_direction():
    v = rng.normal(size=3)
    return v / np.linalg.norm(v)


def random_polarization(n):
    v = rng.normal(size=3) + 1j * rng.normal(size=3)
    v = v - n * (n @ v)
    return v / np.linalg.norm(v)


print("Units: hbar = c = m = 1; amplitudes f in alpha/m")
print(f"fine-structure constant alpha = {fine_structure:.9f}")

# Normalization: unpolarized cross section of a Dirac particle, K = 0.
w, c = 0.7, 0.3
s = np.sqrt(1 - c * c)
z, y, x = np.eye(3)[2], np.eye(3)[1], np.eye(3)[0]
n2 = np.array([s, 0, c])
total = sum(np.linalg.norm(born_f('lab', w, z, n2, a, b, 1, 0)) ** 2
            for a in (x, y) for b in (y, np.array([c, 0, -s]))) / 4
r = 1 / (1 + w * (1 - c))
klein_nishina = r ** 2 * (r + 1 / r - s * s) / 2
assert abs(r ** 2 * total - klein_nishina) < 1e-11
print(f"Klein-Nishina test at w = {w} m, cos(theta) = {c}:")
print(f"  Dirac matrices {r**2*total:.8f}, formula {klein_nishina:.8f}"
      " (alpha/m)^2")

# Conservation of the Born tensor for virtual photons with form factors.
worst = 0.0
for _ in range(5):
    k, k2, w0 = rng.normal(size=3), rng.normal(size=3), rng.uniform(.3, .8)
    q, qp = four(w0, k), four(w0, k2)
    kin = (on_shell((k2 - k) / 2), on_shell((k - k2) / 2), q, qp)
    ff = [(1.3 / (1 - msq(a) / 9) ** 2, 0.8 / (1 - msq(a) / 7) ** 3)
          for a in (q, qp)]
    pol = rng.normal(size=4)
    left = two_orderings(kin, vertex(q, q, *ff[0]),
                         vertex(pol, -qp, *ff[1]), propagator())
    right = two_orderings(kin, vertex(pol, q, *ff[0]),
                          vertex(qp, -qp, *ff[1]), propagator())
    generic = two_orderings(kin, vertex(pol, q, *ff[0]),
                            vertex(pol, -qp, *ff[1]), propagator())
    worst = max(worst, np.linalg.norm(left) / np.linalg.norm(generic),
                np.linalg.norm(right) / np.linalg.norm(generic))
assert worst < 1e-9
print(f"Born tensor conserved for virtual photons: {worst < 1e-9}")

# Regular remainder: unknown Taylor coefficients of R^{mu nu} through degree
# one in the seven variables (w, q, q'), restricted by both conservation laws.
rows_q, rows_qp = [], []
for _ in range(70):
    v = rng.normal(size=7)
    monomials = np.concatenate(([1.0], v))
    q_low = np.concatenate(([v[0]], -v[1:4]))
    qp_low = np.concatenate(([v[0]], -v[4:7]))
    for free in np.eye(4):
        rows_q.append(np.einsum('a,b,c->abc', free, q_low, monomials).ravel())
        rows_qp.append(np.einsum('a,b,c->abc', qp_low, free,
                                 monomials).ravel())
rank_q = np.linalg.matrix_rank(np.array(rows_q))
rank_both = np.linalg.matrix_rank(np.array(rows_q + rows_qp))
unknowns = len(rows_q[0])
assert rank_both == unknowns and rank_q < unknowns
print(f"Taylor coefficients of the remainder: {unknowns}")
print(f"  fixed to zero by one conservation law (rank): {rank_q}")
print(f"  fixed to zero by both laws (rank): {rank_both}")

# Order of the difference between Born amplitude and theorem.
Zt, Kt = 1.3, 0.8
n, n2 = random_direction(), random_direction()
e, ec = random_polarization(n), random_polarization(n2).conj()
args = (n, n2, e, ec, Zt, Kt)
print(f"Generic test: Z = {Zt}, kappa = {Kt}, random directions")
for frame in ('Breit', 'lab', 'centre-of-mass'):
    extra = (n @ ec) * (n2 @ e) * Zt ** 2 if frame[0] == 'c' else 0.0
    power = order(lambda w: born_f(frame, w, *args) - theorem(w, *args)
                  - w * extra * I2)
    assert power > 1.95
    print(f"  power of w in Born minus theorem, {frame}: {power:.3f}")
power_pos = order(lambda w: born_f('Breit', w, *args, positive_energy)
                  - positive_formula(w, *args))
power_neg = order(lambda w: born_f('Breit', w, *args)
                  - born_f('Breit', w, *args, positive_energy)
                  - negative_formula(w, e, ec, Zt, Kt))
assert power_pos > 1.95 and power_neg > 1.95
print(f"  same, positive-energy part alone: {power_pos:.3f}")
print(f"  same, negative-energy part alone: {power_neg:.3f}")

# An excited spin-1/2 state: conserved and nonconserved transition currents.
m_exc, g_exc = 1.3, 2.0


def excited(w, f1, f2):
    kin = kinematics('Breit', w, n, n2)
    return -two_orderings(kin, vertex(four(0, e), kin[2], f1, f2),
                          vertex(four(0, ec), -kin[3], f1, f2),
                          propagator(m_exc))


power_good = order(lambda w: excited(w, 0, g_exc))
power_bad = order(lambda w: excited(w, g_exc, 0))
power_sum = order(lambda w: born_f('Breit', w, *args)
                  + excited(w, 0, g_exc) - theorem(w, *args))
assert power_good > 1.95 and power_sum > 1.95 and abs(power_bad) < 0.05
print(f"Excited state of mass {m_exc} m, transition strength {g_exc}:")
print(f"  power of w, conserved transition current: {power_good:.3f}")
print(f"  power of w, nonconserved current: {abs(power_bad):.3f}")
print(f"  power of w, Born + excited - theorem: {power_sum:.3f}")

# Two bound charges, relative motion in V = x^2/2 + x^4/10 (model units).
m1, m2, e1, e2 = 1.0, 3.0, 2.0, -1.0
mu, size = m1 * m2 / (m1 + m2), 100
lower = np.diag(np.sqrt(np.arange(1, size + 6)), 1)
X = (lower + lower.T) / np.sqrt(2 * mu)
P = 1j * np.sqrt(mu / 2) * (lower.T - lower)
X2 = X @ X
H = (P @ P / (2 * mu) + X2 / 2 + X2 @ X2 / 10)[:size, :size].real
energy, states = np.linalg.eigh(H)
p_n0 = states.T @ P[:size, :size] @ states[:, 0]
gap = energy[1:] - energy[0]
seagull = e1 ** 2 / m1 + e2 ** 2 / m2


def bound_amplitude(w):
    strength = (e1 / m1 - e2 / m2) ** 2 * np.abs(p_n0[1:]) ** 2
    return seagull - np.sum(2 * gap * strength / (gap ** 2 - w ** 2))


thomson = (e1 + e2) ** 2 / (m1 + m2)
assert abs(bound_amplitude(0) - thomson) < 1e-8
power_bound = order(lambda w: np.array([bound_amplitude(w) - thomson]), 0.01)
assert abs(power_bound - 2) < 0.01
print(f"Bound pair: masses {m1}, {m2}; charges {e1}, {e2} (model units)")
print(f"  contact term sum e_i^2/m_i = {seagull:.6f}")
print(f"  with excited states at w = 0: {bound_amplitude(0):.6f}")
print(f"  (total charge)^2/(total mass) = {thomson:.6f}")
print(f"  power of w in the deviation: {power_bound:.3f}")

# Worked example with round model parameters, lab frame.
Z, K, w = 1, 2, 0.01
print(f"Example: Z = {Z}, kappa = {K}, w = {w} m, lab frame")
print(f"  Z(Z+2kappa) = {Z*(Z+2*K)}, Z(Z+kappa) = {Z*(Z+K)},"
      f" (Z+kappa)^2 = {(Z+K)**2}")
print("  theta = 90 deg, n = z, n' = x; spin quantized along z")


def show(label, low, full):
    assert abs(low - full) < 30 * w ** 2
    print(f"  {label}: theorem {low.real:+.5f}{low.imag:+.5f}i,"
          f" Born {full.real:+.5f}{full.imag:+.5f}i")


for name, pol in (('eps=x, eps\'=y', x), ('eps=y, eps\'=y', y)):
    low = theorem(w, z, x, pol, y, Z, K)
    full = born_f('lab', w, z, x, pol, y, Z, K)
    show(name + ', up->up', low[0, 0], full[0, 0])
    show(name + ', up->down', low[1, 0], full[1, 0])

circ = (x + 1j * y) / np.sqrt(2)
low = theorem(w, z, z, circ, circ.conj(), Z, K)
full = born_f('lab', w, z, z, circ, circ.conj(), Z, K)
forward = -I2 * Z ** 2 - 0.5j * w * K ** 2 * sdot(np.cross(circ.conj(), circ))
assert np.allclose(low, forward, atol=1e-13)
print("  forward, photon helicity +1, n = z")
show('spin up', low[0, 0], full[0, 0])
show('spin down', low[1, 1], full[1, 1])


def asymmetry(f):
    up, down = abs(f[0, 0]) ** 2, abs(f[1, 1]) ** 2
    return (up - down) / (up + down)


assert abs(asymmetry(low) + w * K ** 2 / Z ** 2) < 30 * w ** 2
print(f"  asymmetry (up-down)/(up+down): theorem {asymmetry(low):+.5f},"
      f" Born {asymmetry(full):+.5f}")
print(f"  linear estimate -w kappa^2/(m Z^2) = {-w*K**2/Z**2:+.5f}")
print("all tests passed")
```

It prints:

```
Units: hbar = c = m = 1; amplitudes f in alpha/m
fine-structure constant alpha = 0.007297353
Klein-Nishina test at w = 0.7 m, cos(theta) = 0.3:
  Dirac matrices 0.28177581, formula 0.28177581 (alpha/m)^2
Born tensor conserved for virtual photons: True
Taylor coefficients of the remainder: 128
  fixed to zero by one conservation law (rank): 104
  fixed to zero by both laws (rank): 128
Generic test: Z = 1.3, kappa = 0.8, random directions
  power of w in Born minus theorem, Breit: 2.000
  power of w in Born minus theorem, lab: 1.999
  power of w in Born minus theorem, centre-of-mass: 2.000
  same, positive-energy part alone: 2.000
  same, negative-energy part alone: 2.002
Excited state of mass 1.3 m, transition strength 2.0:
  power of w, conserved transition current: 2.000
  power of w, nonconserved current: 0.000
  power of w, Born + excited - theorem: 2.000
Bound pair: masses 1.0, 3.0; charges 2.0, -1.0 (model units)
  contact term sum e_i^2/m_i = 4.333333
  with excited states at w = 0: 0.250000
  (total charge)^2/(total mass) = 0.250000
  power of w in the deviation: 2.000
Example: Z = 1, kappa = 2, w = 0.01 m, lab frame
  Z(Z+2kappa) = 5, Z(Z+kappa) = 3, (Z+kappa)^2 = 9
  theta = 90 deg, n = z, n' = x; spin quantized along z
  eps=x, eps'=y, up->up: theorem +0.00000-0.01000i, Born -0.00000-0.01017i
  eps=x, eps'=y, up->down: theorem +0.00000+0.04500i, Born -0.00000+0.04473i
  eps=y, eps'=y, up->up: theorem -1.00000+0.00000i, Born -0.99980-0.00000i
  eps=y, eps'=y, up->down: theorem -0.04500+0.00000i, Born -0.04478-0.00000i
  forward, photon helicity +1, n = z
  spin up: theorem -0.98000+0.00000i, Born -0.98000-0.00000i
  spin down: theorem -1.02000+0.00000i, Born -1.02000-0.00000i
  asymmetry (up-down)/(up+down): theorem -0.03998, Born -0.03998
  linear estimate -w kappa^2/(m Z^2) = -0.04000
all tests passed
```
